# Surface Depletion in Constant-Current Plating Through a Finite Diffusion Layer: a numerical check

```python
"""Surface-depletion time in constant-current plating through a finite layer.

Result under test: for metal current density j above j_L = n F D c_b / delta,
the surface concentration first vanishes at a time tau which, as j -> j_L+, is
    tau = (4 delta^2 / (pi^2 D)) * ln( 8 j / (pi^2 (j - j_L)) ).
n: electrons per ion, F: Faraday constant, D: diffusivity, c_b: bulk
concentration, delta: layer thickness.  Reduced time theta = D t / delta^2,
ratio = j / j_L, deficit = (c_b - c_surface) / (ratio * c_b).
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma

PI = np.pi
ODD = np.arange(1, 801, 2)
mp.mp.dps = 60


def series_deficit(theta):
    return 1 - 8 / PI**2 * np.sum(np.exp(-ODD**2 * PI**2 * theta / 4) / ODD**2)


def series_time(ratio):
    return brentq(lambda t: series_deficit(t) - 1 / ratio, 1e-4, 20, xtol=1e-13)


def log_time(ratio):
    return 4 / PI**2 * np.log(8 * ratio / (PI**2 * (ratio - 1)))


def sand_time(ratio):
    return PI / (4 * ratio**2)


def precise_decay(z):
    """Root q of q + q^9/9 + q^25/25 + ... = z, by Newton steps from above."""
    q = z
    for _ in range(30):
        value = sum(q**(k * k) / k**2 for k in range(1, 32, 2))
        slope_q = sum(q**(k * k - 1) for k in range(1, 32, 2))
        q -= (value - z) / slope_q
    return q


def volume_modes(pull, length, cells):
    """Modes of u_t = u_xx + pull x^2 u_x with unit influx at x=0, u(length)=0."""
    h = length / cells
    x = np.arange(cells) * h
    weight = np.exp(pull * x**3 / 3)
    face = np.exp(pull * (x + h / 2)**3 / 3) / h
    mass = weight * h
    mass[0] = h / 2
    diagonal = face.copy()
    diagonal[1:] += face[:-1]
    off = -face[:-1] / np.sqrt(mass[:-1] * mass[1:])
    rates, vectors = eigh_tridiagonal(diagonal / mass, off)
    return rates, vectors[0]**2 / mass[0] / rates


def volume_deficit(theta, modes):
    rates, amplitudes = modes
    return np.sum(amplitudes * (1 - np.exp(-rates * theta)))


def volume_time(ratio, modes):
    return brentq(lambda t: volume_deficit(t, modes) - 1 / ratio, 1e-6, 20,
                  xtol=1e-13)


# Expansion coefficients of the steady profile, by quadrature.
for k in (1, 3, 5, 7):
    value = 2 * quad(lambda x: (1 - x) * np.cos(k * PI * x / 2), 0, 1)[0]
    assert abs(value - 8 / (PI * k)**2) < 1e-11

# Surface history and depletion times against the discretized diffusion problem.
plain = volume_modes(0.0, 1.0, 800)
history_error = max(abs(series_deficit(t) - volume_deficit(t, plain))
                    for t in (0.02, 0.1, 0.3, 1.0, 2.0))
assert history_error < 2e-5
ratios = (1.001, 1.01, 1.05, 1.1, 1.2, 1.5, 2.0, 3.0)
time_error = max(abs(volume_time(r, plain) / series_time(r) - 1) for r in ratios)
assert time_error < 2e-4

# Logarithmic divergence measured on the discretized problem.
near, nearer = 1 / (1 - 1e-3), 1 / (1 - 1e-5)
slope = (volume_time(nearer, plain) - volume_time(near, plain)) / np.log(100)
assert abs(slope * PI**2 / 4 - 1) < 1e-4

# At the limiting current the surface is still not empty at late times;
# below it a positive steady concentration remains.
left_at_limit = 1 - volume_deficit(4.0, plain)
assert left_at_limit > 0
assert abs(left_at_limit / (8 / PI**2 * np.exp(-PI**2)) - 1) < 1e-3
assert abs(1 - 0.9 * volume_deficit(50.0, plain) - 0.1) < 1e-8

# First correction to the logarithm, at high precision.
z = mp.pi**2 * mp.mpf("0.3") / 8
assert abs(mp.log(z / precise_decay(z)) / (z**8 / 9) - 1) < 2e-3

# Early-time form of the deficit rate, and the high-current limit.
for t in (0.1, 0.4, 1.0):
    late = 2 * np.sum(np.exp(-ODD**2 * PI**2 * t / 4))
    m = np.arange(1, 30)
    early = (1 + 2 * np.sum((-1.0)**m * np.exp(-m**2 / t))) / np.sqrt(PI * t)
    assert abs(late - early) < 1e-11
    assert late < 1 / np.sqrt(PI * t)
assert abs(volume_time(10.0, plain) / sand_time(10.0) - 1) < 2e-3

# Both simple formulas are strict lower bounds.  Near the limiting current the
# margin is far below double precision, so the comparison uses 60 digits.
for r in ratios:
    R = mp.mpf(r)
    decay = precise_decay(mp.pi**2 * (1 - 1 / R) / 8)
    precise_time = -4 * mp.log(decay) / mp.pi**2
    assert abs(precise_time / series_time(r) - 1) < 1e-10
    assert precise_time > 4 / mp.pi**2 * mp.log(8 * R / (mp.pi**2 * (R - 1)))
    assert precise_time > mp.pi / (4 * R**2)

# The larger of the two bounds is accurate throughout.
scan = 1 + np.geomspace(1e-3, 9, 300)
worst = max(abs(max(log_time(r), sand_time(r)) / series_time(r) - 1) for r in scan)
assert worst < 0.005

# Sensitivity to current, by finite difference of the full solution.
main_ratio = 1.2
step = 1e-4
numeric = (series_time(main_ratio * np.exp(step))
           - series_time(main_ratio * np.exp(-step))) / (2 * step)
sensitivity = -4 / PI**2 / (main_ratio - 1)
assert abs(numeric / sensitivity - 1) < 1e-4

# Iron plating example: rough typical inputs in SI units.
F = constants.physical_constants["Faraday constant"][0]
n = 2
D = 7e-10
c_b = 50.0
delta = 50e-6
c_sodium = 2000.0
c_chloride = c_sodium + 2 * c_b
pH = 3.5
D_hydrogen = 9.3e-9
lattice = 0.287e-9
capacitance, swing = 0.2, 0.5


def depletion_seconds(current, thickness=delta, gain=1.0):
    limit = gain * n * F * D * c_b / thickness
    return thickness**2 / D * series_time(current / limit)


j_limit = n * F * D * c_b / delta
j = main_ratio * j_limit
scale = delta**2 / D
tau = depletion_seconds(j)
charge = j * tau
molar_volume = constants.N_A * lattice**3 / 2
deposit = charge * molar_volume / (n * F)

# Migration: steady three-ion transport at an empty surface.
limiting_flux = c_b + (np.sqrt(c_chloride) - np.sqrt(c_sodium))**2
gain = limiting_flux / c_b


def potential_slope(x, phi):
    sodium = c_sodium * np.exp(-phi)
    chloride = c_chloride * np.exp(phi)
    return limiting_flux / ((chloride + sodium) / 2 + (chloride - sodium))


path = solve_ivp(potential_slope, (1, 0), [0.0], rtol=1e-10, atol=1e-13)
phi_surface = path.y[0, -1]
iron_surface = (c_chloride * np.exp(phi_surface)
                - c_sodium * np.exp(-phi_surface)) / 2
assert abs(iron_surface / c_b) < 1e-6
tau_migration = depletion_seconds(j, gain=gain)

# Hydrogen-ion reduction takes part of a fixed total current.  Hydrogen ions are
# given the same layer thickness as iron; in a stirred flow their layer is
# thicker, and their current smaller.
j_hydrogen = F * D_hydrogen * 10**(-pH) * 1000 / delta
tau_hydrogen = depletion_seconds(j - j_hydrogen)
tau_both = depletion_seconds(j - j_hydrogen, gain=gain)

# Smooth convective layer with the same limiting current.
pull = 3 * gamma(4 / 3)**3
smooth = volume_modes(pull, 3.0, 1000)
coarse = volume_modes(pull, 3.0, 500)
assert abs(np.sum(smooth[1]) - 1) < 1e-4
theta_smooth = volume_time(main_ratio, smooth)
assert abs(theta_smooth / volume_time(main_ratio, coarse) - 1) < 1e-3
tau_smooth = scale * theta_smooth

print("INPUTS (rough typical values)")
print(f"Faraday constant: {F:.2f} C/mol; electrons per ion: {n}")
print(f"Fe2+ diffusivity: {D*1e4:.1e} cm2/s")
print(f"Fe2+ bulk concentration: {c_b/1000:.3f} mol/L")
print(f"layer thickness: {delta*1e6:.0f} um")
print(f"Na+ and Cl-: {c_sodium/1000:.2f} and {c_chloride/1000:.2f} mol/L")
print(f"pH: {pH}; H+ diffusivity: {D_hydrogen*1e4:.1e} cm2/s")
print(f"bcc iron cell edge: {lattice*1e9:.3f} nm")
print("MAIN RESULTS")
print(f"limiting current density: {j_limit/10:.2f} mA/cm2 = {j_limit:.1f} A/m2")
print(f"applied metal current: {j/10:.2f} mA/cm2, ratio {main_ratio}")
print(f"diffusion time delta^2/D: {scale:.3f} s")
print(f"log prefactor 4 delta^2/(pi^2 D): {4*scale/PI**2:.3f} s")
print(f"depletion time, full series: {tau:.4f} s = {tau*1000:.1f} ms")
print(f"depletion time, log formula: {scale*log_time(main_ratio):.4f} s")
print(f"depletion time, Sand formula: {scale*sand_time(main_ratio):.4f} s")
print(f"charge to depletion: {charge*0.1:.2f} mC/cm2")
print(f"iron molar volume: {molar_volume*1e6:.2f} cm3/mol")
print(f"deposit at depletion: {deposit*1e9:.2f} nm")
print(f"linearized change of time per +1% current: {scale*sensitivity*10:.1f} ms")
for seconds in (0.5, 1.0, 2.0):
    left = 1 - main_ratio * series_deficit(seconds / scale)
    print(f"surface/bulk concentration at {seconds} s: {left:.4f}")
print("TIMES: j/j_L, series (s), log (s), Sand (s)")
for r in ratios:
    print(f"{r:6.3f} {scale*series_time(r):9.4f} {scale*log_time(r):9.4f}"
          f" {scale*sand_time(r):9.4f}")
print("CHECKS")
print(f"largest surface-history difference: {history_error:.1e}")
print(f"largest relative time difference: {time_error:.1e}")
print(f"measured log slope: {slope:.6f}; 4/pi^2: {4/PI**2:.6f}")
print(f"worst sampled error of larger bound, ratio 1.001-10: {100*worst:.2f} %")
print("NEGLECTED EFFECTS at the example current")
print(f"migration raises limiting current by: {100*(gain-1):.2f} %")
print(f"time with migration (estimate): {tau_migration:.3f} s")
print(f"hydrogen-ion current, same layer as iron: {j_hydrogen/10:.3f} mA/cm2")
print(f"time with hydrogen loss (estimate): {tau_hydrogen:.3f} s")
print(f"time with both (estimate): {tau_both:.3f} s")
print(f"metal share needed for depletion: {100/main_ratio:.1f} %")
print(f"time, layer 10% thinner: {depletion_seconds(j, 0.9*delta):.3f} s")
print(f"time, layer 10% thicker: {depletion_seconds(j, 1.1*delta):.3f} s")
print(f"time, smooth convective layer: {tau_smooth:.3f} s")
print(f"its log prefactor: {scale/smooth[0][0]:.3f} s")
print(f"double-layer capacitance: {capacitance*100:.0f} uF/cm2; swing {swing} V")
print(f"charging share of charge: {100*capacitance*swing/charge:.3f} %")
print(f"deposit/layer thickness: {deposit/delta:.1e}")
print("every check passed")
```

Printed output:

```
INPUTS (rough typical values)
Faraday constant: 96485.33 C/mol; electrons per ion: 2
Fe2+ diffusivity: 7.0e-06 cm2/s
Fe2+ bulk concentration: 0.050 mol/L
layer thickness: 50 um
Na+ and Cl-: 2.00 and 2.10 mol/L
pH: 3.5; H+ diffusivity: 9.3e-05 cm2/s
bcc iron cell edge: 0.287 nm
MAIN RESULTS
limiting current density: 13.51 mA/cm2 = 135.1 A/m2
applied metal current: 16.21 mA/cm2, ratio 1.2
diffusion time delta^2/D: 3.571 s
log prefactor 4 delta^2/(pi^2 D): 1.447 s
depletion time, full series: 2.2895 s = 2289.5 ms
depletion time, log formula: 2.2895 s
depletion time, Sand formula: 1.9479 s
charge to depletion: 37.11 mC/cm2
iron molar volume: 7.12 cm3/mol
deposit at depletion: 13.69 nm
linearized change of time per +1% current: -72.4 ms
surface/bulk concentration at 0.5 s: 0.4934
surface/bulk concentration at 1.0 s: 0.2877
surface/bulk concentration at 2.0 s: 0.0443
TIMES: j/j_L, series (s), log (s), Sand (s)
 1.001    9.6961    9.6961    2.7994
 1.010    6.3761    6.3761    2.7497
 1.050    4.1028    4.1028    2.5442
 1.100    3.1668    3.1668    2.3182
 1.200    2.2895    2.2895    1.9479
 1.500    1.2863    1.2862    1.2467
 2.000    0.7026    0.6993    0.7012
 3.000    0.3117    0.2829    0.3117
CHECKS
largest surface-history difference: 7.8e-07
largest relative time difference: 2.2e-06
measured log slope: 0.405283; 4/pi^2: 0.405285
worst sampled error of larger bound, ratio 1.001-10: 0.30 %
NEGLECTED EFFECTS at the example current
migration raises limiting current by: 2.44 %
time with migration (estimate): 2.478 s
hydrogen-ion current, same layer as iron: 0.568 mA/cm2
time with hydrogen loss (estimate): 2.579 s
time with both (estimate): 2.822 s
metal share needed for depletion: 83.3 %
time, layer 10% thinner: 2.805 s
time, layer 10% thicker: 2.114 s
time, smooth convective layer: 2.595 s
its log prefactor: 1.735 s
double-layer capacitance: 20 uF/cm2; swing 0.5 V
charging share of charge: 0.027 %
deposit/layer thickness: 2.7e-04
every check passed
```
